The g factor of a Dirac 1s electron

**1. Definitions and conventions**

An electron of charge −e and mass m is bound to a fixed, spinless point nucleus of charge Ze. The strength of the binding is measured by

x = Zα, 0 < x < 1, (1)

where α without a vector sign is the fine-structure constant. The Dirac matrices are written α = (α₁, α₂, α₃) and β, and appear only in operators such as α·p, so the two uses do not collide. In 2×2 blocks, α has the Pauli matrices σ off the diagonal and zeros on it, while β = diag(1, 1, −1, −1).

The derivation uses ħ = c = m = 1. Lengths are then in reduced Compton wavelengths ħ/(mc), energies are in units of mc², and the Bohr magneton eħ/(2m) becomes μ_B = e/2. Without a magnetic field the Hamiltonian is

H₀ = α·p + β + V(r), V(r) = −x/r. (2)

The 1s level has total angular momentum 1/2 and two states, m_j = ±1/2. A weak uniform field B along z splits it, and g is defined by the part of the energy shift that is linear in B:

ΔE = g μ_B B m_j. (3)

With this sign the state m_j = +1/2 is raised, as expected for a negative charge, whose magnetic moment is opposite to its angular momentum.

The result to be derived is Breit's formula,

g = (2/3)(1 + 2γ), γ = √(1 − x²). (4)

It is exact for the one-electron Dirac equation with a fixed point nucleus. The expression 2 − (2/3)x² is its expansion to leading order in x², not an equality. Radiative corrections and the recoil, size and spin of the nucleus are outside this model.

**2. The 1s spinor**

Let n = r/r be the radial unit vector and σ_n = σ·n, so that σ_n² = 1. For the 1s state, try an upper part without angular dependence:

ψ = ( G(r) χ , i F(r) σ_n χ ). (5)

Here χ is a constant two-component spinor, and G and F are real. Written in blocks, H₀ψ = Eψ is the pair

σ·p (Gχ) = (E + 1 − V) iF σ_n χ,
σ·p (iFσ_nχ) = (E − 1 − V) Gχ. (6)

Since p = −i∇ and ∇G = G′n, the first left side is −iG′σ_nχ. For the second, the factor −i from p cancels the i in front of F, leaving (σ·∇)(σ·v)χ with v = Fn. The Pauli product rule gives

(σ·∇)(σ·v) = ∇·v + iσ·(∇×v).

A radial vector field whose length depends only on r has no curl, and its divergence is F′ + 2F/r. The radial equations are therefore

G′ = −(E + 1 − V) F, (7a)
F′ + 2F/r = (E − 1 − V) G. (7b)

Now insert V = −x/r and the trial form

G = N r^(γ−1) e^(−λr), F = aG, (8)

for which G′/G = (γ − 1)/r − λ. Dividing (7a) and (7b) by G gives

(γ − 1)/r − λ = −a(E + 1) − ax/r,
a(γ + 1)/r − aλ = E − 1 + x/r.

Each equation must hold at every r, so the 1/r terms and the constant terms match separately:

1 − γ = ax, λ = a(E + 1), (9a)
a(1 + γ) = x, aλ = 1 − E. (9b)

The two 1/r conditions give a = x/(1 + γ) and (1 − γ)(1 + γ) = x², hence γ² = 1 − x². The positive root is taken; it is the one that connects to the regular nonrelativistic solution as x → 0. Then

a² = x²/(1 + γ)² = (1 − γ)/(1 + γ). (10)

Eliminating λ from the constant conditions gives a²(1 + E) = 1 − E, so E = (1 − a²)/(1 + a²) = γ by (10). Finally λ = a(1 + γ) = x. In summary,

E = γ, λ = x, a = x/(1 + γ). (11)

For small x the energy is 1 − x²/2 and G tends to e^(−xr), which is the hydrogen-like ground state. This identifies the solution as 1s.

The label m_j is carried by χ. The operator σ_n is a scalar under joint rotations of position and spin, so it commutes with the total angular momentum J. Acting on Gχ, the orbital part of J gives zero. Hence J_z acts on ψ by replacing χ with σ_zχ/2 in both blocks, and χ up or down gives m_j = +1/2 or −1/2.

For the normalization write χ = η/√(4π) with η†η = 1. Because σ_n² = 1, the density is ψ†ψ = (G² + F²)/(4π), and

∫₀^∞ r²(G² + F²) dr = 1. (12)

**3. The Zeeman operator**

For charge −e, the field enters through p → p + eA. The Dirac Hamiltonian is linear in p, so the substitution adds one term and no A² term:

H′ = e α·A. (13)

Energy shifts quadratic in B still occur, through second-order perturbation theory, but they do not enter definition (3). With A = (1/2)B×r and the identity α·(B×r) = B·(r×α),

H′ = (eB/2)(r×α)_z. (14)

The choice of gauge does not matter. Replacing A by A + ∇Λ adds eα·∇Λ. Since [α·p, Λ] = −iα·∇Λ, while β and V commute with Λ,

α·∇Λ = i[H₀, Λ]. (15)

Between two states of the same energy, the matrix element of this commutator is i(E − E)⟨Λ⟩ = 0. The linear splitting is thus the same in every gauge for which these matrix elements exist, including those with Λ polynomial in the coordinates.

The level is doubly degenerate, so first-order theory requires the 2×2 matrix of H′ between states with spinors χ₁ and χ₂. The matrices α connect upper to lower blocks:

ψ₁†(r×α)_zψ₂ = r [ GF χ₁†(n×σ)_z iσ_n χ₂ + conjugate term ]. (16)

The conjugate term is the Hermitian conjugate of the first with the labels 1 and 2 exchanged. To reduce the spin product, write it in components, with repeated indices summed:

(n×σ)_i σ_n = ε_ijk n_j σ_k σ_l n_l.

Use σ_kσ_l = δ_kl + iε_klm σ_m. The δ_kl part contains ε_ijk n_j n_k, which vanishes by antisymmetry. In the other part,

ε_ijk ε_klm = δ_il δ_jm − δ_im δ_jl,

and n_j n_j = 1, so

(n×σ)_i σ_n = i(n_i σ_n − σ_i). (17)

Multiplication by the i in (16) turns the first term into GF χ₁†(σ_z − n_zσ_n)χ₂. The operator in the bracket is Hermitian, so the conjugate term is equal to it. Therefore

ψ₁†(r×α)_zψ₂ = 2rGF χ₁†(σ_z − n_zσ_n)χ₂. (18)

The average of n_i n_j over all directions is δ_ij/3, since it must be proportional to δ_ij and its trace is 1. Thus n_zσ_n averages to σ_z/3, and the bracket averages to (2/3)σ_z. The solid angle 4π cancels the 1/(4π) from the two spinors χ. Define

I = ∫₀^∞ r³GF dr. (19)

The matrix of H′ within the level is then

⟨H′⟩ = (eB/2)(4/3) I σ_z, (20)

acting on η. It is diagonal in the states m_j = ±1/2. Definition (3), with μ_B = e/2 and m_j replaced by σ_z/2, reads ΔE = (eB/2)(g/2)σ_z. Comparison gives

g = (8/3) I. (21)

The whole moment, spin included, comes from the product of upper and lower components. This does not make it small when x is small: the ratio F/G is then about x/2, but the size of the atom grows as 1/x, and the product stays finite.

**4. The radial integral**

With F = aG, the normalization (12) is (1 + a²)∫r²G²dr = 1, and the mean radius is ⟨r⟩ = (1 + a²)∫r³G²dr. Hence

I = a∫₀^∞ r³G² dr = [a/(1 + a²)] ⟨r⟩. (22)

From (10), 1 + a² = 2/(1 + γ). With a = x/(1 + γ), this gives

a/(1 + a²) = a(1 + γ)/2 = x/2. (23)

The radial density r²G² is proportional to r^(2γ)e^(−2xr). Using ∫₀^∞ r^s e^(−2xr) dr = Γ(s + 1)/(2x)^(s+1),

⟨r⟩ = Γ(2γ + 2)/[2x Γ(2γ + 1)] = (2γ + 1)/(2x), (24)

because Γ(s + 1) = sΓ(s). The factors of x cancel in the product:

I = (x/2)(2γ + 1)/(2x) = (1 + 2γ)/4. (25)

Inserting this in (21) gives g = (8/3)(1 + 2γ)/4 = (2/3)(1 + 2γ), which is (4).

As x → 0, γ → 1 and g → 2, the Dirac value for a free electron at rest. As x → 1, γ → 0 and the formula tends to 2/3. That end of the range is a property of the point-nucleus model, since the singularity of the wave function at the origin makes the structure of a real nucleus matter there.

**5. Why binding lowers g**

The radial integral can be expressed through the expectation value ⟨β⟩ without using the explicit form of the wave function. Let P = rG and Q = rF. Equations (7) become

P′ = P/r − (E + 1 − V)Q,
Q′ = −Q/r + (E − 1 − V)P. (26)

Multiply the first by rP, the second by rQ, and add. The terms in E and V cancel, leaving

r(PP′ + QQ′) = P² − Q² − 2rPQ. (27)

The left side is (r/2) d(P² + Q²)/dr. Integrated by parts, it gives −1/2, because P² + Q² is normalized to 1 and the boundary terms vanish for a regular bound state. On the right, ∫(P² − Q²)dr = ⟨β⟩ and ∫rPQ dr = I. So −1/2 = ⟨β⟩ − 2I, and with (21)

g = (2/3)(1 + 2⟨β⟩). (28)

This holds for a bound state of the form (5) in any central potential for which the boundary terms vanish. Let w = ∫Q²dr be the weight of the lower components. Then ⟨β⟩ = 1 − 2w and

g = 2 − (8/3)w. (29)

The reduction of g is therefore fixed by how much of the state lies in the lower components. For weak binding, E + 1 − V is close to 2 over most of the atom, so (7a) gives F ≈ −G′/2. It follows that w ≈ ⟨p²⟩/4 and

g ≈ 2 − (2/3)⟨p²⟩. (30)

In ordinary units ⟨p²⟩ is divided by m²c². The leading correction thus measures the mean square velocity of the bound electron. The nonrelativistic 1s state has ⟨p²⟩ = x², which gives −(2/3)x² directly.

For the Coulomb potential, w = a²/(1 + a²) = (1 − γ)/2 by (10), so ⟨β⟩ = γ = E, and (28) agrees with (4). The equality of ⟨β⟩ and E does not hold in a general potential. In a stationary state the expectation value of i[H₀, r·p] = α·p − rV′ vanishes, so ⟨α·p⟩ = ⟨rV′⟩ and

E = ⟨β⟩ + ⟨V + rV′⟩. (31)

For V = −x/r the combination V + rV′ vanishes at every r, so the last term is zero. In other potentials its average can have either sign, and it can also vanish in a particular state through cancellation between different radii. For the softened potential V = −s/√(r² + b²), it is −s b²⟨(r² + b²)^(−3/2)⟩, which is negative, so E lies below ⟨β⟩. With s = 0.6 and b = 1, a numerical solution gives E = 0.8768 and ⟨β⟩ = 0.9217. The radial integral gives g = 1.8956, in agreement with (28). Putting E in place of ⟨β⟩ would give 1.8357. The energy may replace ⟨β⟩ in the Coulomb case, but it is ⟨β⟩ that determines g.

**6. Expansion in Zα**

The binomial series γ = 1 − x²/2 − x⁴/8 − … turns (4) into

g = 2 − (2/3)x² − (1/6)x⁴ − … (32)

The error of the leading form has a closed expression. Using x² = 1 − γ²,

[2 − (2/3)x²] − g = (4/3)(1 − x²/2 − γ) = (2/3)(1 − γ)². (33)

It is positive, so the leading form overestimates g. The full binding correction is 2 − g = (4/3)(1 − γ). Relative to that correction, the error is (1 − γ)/2, which is again the weight w.

The values below compare the exact Dirac result with the first two truncations.

| Z | exact g | to x² | to x⁴ |
|---|---|---|---|
| 1 | 1.999964 | 1.999964 | 1.999964 |
| 6 | 1.998721 | 1.998722 | 1.998721 |
| 20 | 1.985723 | 1.985800 | 1.985724 |
| 50 | 1.908079 | 1.911248 | 1.908294 |
| 82 | 1.734947 | 1.761292 | 1.739924 |

These digits compare formulas within one model; they are not predictions of measured g factors to that accuracy. For light ions with spinless nuclei the largest omission is radiative. For a free electron, quantum electrodynamics raises g above 2 by α/π ≈ 0.00232 at leading order. The binding correction reaches the same size at Z ≈ 8.1. For lighter ions the omitted anomaly is the larger of the two, and a comparison with experiment must include it.

**7. Worked example: hydrogen-like tin**

Take Z = 50 with a point nucleus, so x = 0.364868. The quantities of the derivation follow in order:

γ = √(1 − 0.364868²) = 0.931059,
a = 0.364868/1.931059 = 0.188947,
⟨r⟩ = (2 × 0.931059 + 1)/(2 × 0.364868) = 3.92213.

The mean radius is in reduced Compton wavelengths. Equations (22), (23) and (21) then give

I = (0.364868/2) × 3.92213 = 0.71553,
g = (8/3) × 0.71553 = 1.9081.

The weight of the lower components provides a second route. Here w = (1 − 0.931059)/2 = 0.03447, and (29) gives g = 2 − (8/3) × 0.03447 = 1.9081.

The leading expansion gives 1.9112. By (33) its error is (2/3)(0.068941)² = 0.0032. This is only 0.17% of g itself, but 3.4% of the binding correction 2 − g = 0.0919, in agreement with the value of w.

In ordinary units the two states are separated by gμ_B B, since their m_j values differ by 1. The corresponding frequency is

ν = gμ_B B/h. (34)

At B = 1 T, the value g = 2 would give 27.992 GHz. The bound-state value gives

ν = 27.992 GHz × 1.9081/2 = 26.706 GHz.

These digits hold within the model only; the omitted free-electron anomaly alone corresponds to about 0.03 GHz.

Binding therefore lowers the splitting by 1.29 GHz, or 4.6% of the g = 2 value. The free-electron anomaly, at leading order, is about 40 times smaller than this binding effect and has the opposite sign.

The numerical check obtains g from explicit four-component spinors by three-dimensional quadrature, in two gauges, and confirms formula (4) for all five charges in the table.

Calculated quantities

```
fine-structure constant alpha = 0.007297353 (dimensionless)
Dirac-equation relative residual at x = 0.6: 3.7e-09
Hydrogen-like tin, Z = 50, point nucleus:
  x = Z alpha = 0.364868
  gamma = E/(m c^2) = 0.931059
  lower/upper radial ratio a = 0.188947
  weight of lower components w = 0.034470
  <r> = 3.922133 reduced Compton wavelengths
  radial integral I = 0.715530 reduced Compton wavelengths
  g by 3D quadrature, symmetric gauge = 1.90807921
  g by 3D quadrature, Landau gauge    = 1.90807921
  g by closed formula                 = 1.90807921
  magnetic field = 1.0 T
  Zeeman splitting / h = 26.70594 GHz
  same splitting with g = 2: 27.99249 GHz
Z, x, exact g, 2-(2/3)x^2, 2-(2/3)x^2-(1/6)x^4 (dimensionless):
   1  0.007297  1.99996450  1.99996450  1.99996450
   6  0.043784  1.99872135  1.99872197  1.99872135
  20  0.145947  1.98572320  1.98579964  1.98572402
  50  0.364868  1.90807921  1.91124774  1.90829388
  82  0.598383  1.73494702  1.76129193  1.73992385
Series coefficients extracted from quadrature at x = 0.05:
  of x^2: -0.667084 (includes remainder of order x^2)
  of x^4: -0.166875 (includes remainder of order x^2)
Softened Coulomb potential, strength 0.6, softening length 1.0
  (length in reduced Compton wavelengths):
  E/(m c^2) = 0.876771, <beta> = 0.921695
  g from radial integral = 1.8955936
  g from (2/3)(1+2<beta>) = 1.8955936
  (2/3)(1+2E/(m c^2)), not valid here = 1.8356950
Leading free-electron anomaly alpha/pi = 0.0023228 (dimensionless)
Binding correction 2-g equals alpha/pi at Z = 8.09
```
